# The Axial Orbital, t'/t and Interlayer Hopping in Cuprate Planes: test program

```python
"""
Result under test: in a CuO2 plane whose Cu d(x2-y2) orbital and axial
orbitals (Cu s, Cu d(3z2-r2), apical O pz) couple through O px and O py,
each constant-energy contour of the conduction band obeys
    d = 1 - u - 2 r v^2 / (1 - 2 r u),
    u = (cos kx + cos ky)/2,   v = (cos kx - cos ky)/2,
    d = (E-ed)(E-ep)/(4 tpd^2),   r = 1/(2(1+s)),   s = (E-ep)/(4 g),
    g = T.(Hax - E)^-1.T,  Hax = axial block, T = its couplings to O p.
Hence the band linearised in energy at fixed r has Fourier coefficients with
t'/t = r(1 - r^2/4 - ...), and vertical hopping between Cu s orbitals
gives interlayer hopping with leading form (cos kx - cos ky)^2.
Energies in eV, wave vectors in units of 1/(lattice constant).
Orbital order: d, s, z = d(3z2-r2), c = apical pz, px, py.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import hbar, e as charge, k as boltzmann

pi = np.pi
base = dict(ed=0.0, ep=-1.0, es=6.0, ez=-1.0, ec=-1.0, tpd=1.5, tsp=2.3,
            tzp=-1.5 / np.sqrt(3), tsc=1.25, tzc=0.7, tpp=0.0)
doping = 0.16
tau = 1.0            # vertical Cu s - Cu s hopping, eV
lattice_nm = 0.38


def hamiltonian(kx, ky, P):
    kx, ky = np.broadcast_arrays(np.asarray(kx, float), np.asarray(ky, float))
    H = np.zeros(kx.shape + (6, 6), complex)
    # oxygen p orbitals on the two sides of Cu enter with opposite signs
    bx = np.exp(-0.5j * kx) - np.exp(0.5j * kx)
    by = np.exp(-0.5j * ky) - np.exp(0.5j * ky)
    H[..., 0, 4], H[..., 0, 5] = P['tpd'] * bx, -P['tpd'] * by
    H[..., 1, 4], H[..., 1, 5] = P['tsp'] * bx, P['tsp'] * by
    H[..., 2, 4], H[..., 2, 5] = P['tzp'] * bx, P['tzp'] * by
    H[..., 1, 3], H[..., 2, 3] = P['tsc'], P['tzc']
    for a in (1, -1):
        for b in (1, -1):
            H[..., 4, 5] += P['tpp'] * a * b * np.exp(0.5j * (a*kx + b*ky))
    H = H + np.conj(np.swapaxes(H, -1, -2))
    for i, name in enumerate(('ed', 'es', 'ez', 'ec', 'ep', 'ep')):
        H[..., i, i] = P[name]
    return H


def band(kx, ky, P):
    """Conduction band: second from the top."""
    return np.linalg.eigvalsh(hamiltonian(kx, ky, P))[..., -2]


def uv(kx, ky):
    return (np.cos(kx) + np.cos(ky)) / 2, (np.cos(kx) - np.cos(ky)) / 2


def axial(E, P):
    """r, s, ds/dE and ds/d(es) from the on-site axial block."""
    A = np.array([[P['es'], 0, P['tsc']], [0, P['ez'], P['tzc']],
                  [P['tsc'], P['tzc'], P['ec']]]) - E * np.eye(3)
    T = np.array([P['tsp'], P['tzp'], 0.0])
    x = np.linalg.solve(A, T)
    g = T @ x
    w = E - P['ep']
    s = w / (4 * g)
    sdot = 1 / (4 * g) - w * (x @ x) / (4 * g**2)
    return 1 / (2 * (1 + s)), s, sdot, w * x[0]**2 / (4 * g**2)


def d_of(E, P):
    return (E - P['ed']) * (E - P['ep']) / (4 * P['tpd']**2)


def ddot_of(E, P):
    return (2 * E - P['ed'] - P['ep']) / (4 * P['tpd']**2)


def shape(kx, ky, r):
    u, v = uv(kx, ky)
    return 1 - u - 2 * r * v**2 / (1 - 2 * r * u)


def s_weight(kx, ky, E, P):
    """Derived Cu s weight: bilayer hopping per unit tau, to first order in tau."""
    r, s, sdot, kappa = axial(E, P)
    u, v = uv(kx, ky)
    Q = 4 * r**2 * v**2 / (1 - 2 * r * u)**2
    return Q * kappa / (ddot_of(E, P) - Q * sdot)


def fermi(P, n=160):
    q = (np.arange(n) + 0.5) * pi / n
    E = np.linalg.eigvalsh(hamiltonian(q[:, None], q[None, :], P))
    EF = np.quantile(E[..., -2], (1 - doping) / 2)
    assert E[..., -3].max() < EF < E[..., -1].min()
    return EF


def node_of(P, EF):
    return brentq(lambda q: band(q, q, P) - EF, 0.3, pi - 0.1, xtol=1e-13)


def contour_ky(kx, P, EF):
    return brentq(lambda q: band(kx, q, P) - EF, 0.0, kx, xtol=1e-13)


def contour_r(P, EF):
    """r read off the contour at the node and at the zone edge."""
    q = node_of(P, EF)
    u, v = uv(pi, contour_ky(pi, P, EF))
    X = (1 - u) - (1 - np.cos(q))
    return X / (2 * (v**2 + X * u))


def fourier(F):
    """t, t', t'' of -2t(cx+cy)+4t'cx cy-2t''(c2x+c2y)+..."""
    c = np.fft.fft2(F).real / F.size
    return -c[1, 0], c[1, 1], -c[2, 0]


# contour equation against six-orbital diagonalization
rng = np.random.default_rng(3)
for kx, ky in rng.uniform(0.3, pi, (60, 2)):
    E = band(kx, ky, base)
    assert abs(d_of(E, base) - shape(kx, ky, axial(E, base)[0])) < 1e-8

# hopping series against Fourier transform of the full contour function
grid = 2 * pi * np.arange(64) / 64
for r in (0.1, 0.2, 0.3):
    t0, t1, t2 = fourier(shape(grid[:, None], grid[None, :], r))
    assert abs(4 * t0 - (1 + r**2 / 4 + r**4 / 4)) < r**6
    assert abs(4 * t1 - (r - r**5 / 8)) < r**7
    assert abs(8 * t2 - (r + r**5 / 16)) < r**7
    assert abs(t1 / t0 - r * (1 - r**2 / 4 - 5 * r**4 / 16)) < r**7

EF = fermi(base)
r, s, sdot, kappa = axial(EF, base)
dF, ddot = d_of(EF, base), ddot_of(EF, base)
node = node_of(base, EF)
points = [(node, node)]
for f in (0.2, 0.4, 0.7, 1.0):
    kx = node + f * (pi - node)
    points.append((kx, contour_ky(kx, base, EF)))
assert abs(contour_r(base, EF) - r) < 1e-8

# a different Hamiltonian with equal d and r has the same Fermi contour
other = dict(base, tzp=0.0, tsc=0.0, tzc=0.0, tsp=2.0, tpd=1.3)
other['es'] = EF + 4 * other['tsp']**2 * s / (EF - other['ep'])
other['ed'] = EF - 4 * other['tpd']**2 * dF / (EF - other['ep'])
for kx, ky in points:
    assert abs(band(kx, ky, other) - EF) < 1e-8

# nodal velocity is not changed by the energy dependence of r
h = 1e-4
slope = (band(node + h, node + h, base) - band(node - h, node - h, base)) / (2*h)
assert abs(slope - np.sin(node) / ddot) < 1e-5
gradient = slope / np.sqrt(2)
velocity = gradient * charge * lattice_nm * 1e-9 / hbar


def bilayer(kx, ky, hop):
    coupling = np.zeros((6, 6))
    coupling[1, 1] = -hop
    H = np.kron(np.eye(2), hamiltonian(kx, ky, base))
    H = H + np.kron(np.array([[0, 1], [1, 0]]), coupling)
    E = np.linalg.eigvalsh(H)
    return E[-4], E[-3]


def stack_band(kx, ky, kz, neighbours, hop):
    shift = -hop * sum(np.exp(1j * (kx*a + ky*b + kz*c)).real
                       for a, b, c in neighbours)
    return band(kx, ky, dict(base, es=base['es'] + shift))


vertical = [(0, 0, 1), (0, 0, -1)]
centred = [(a, b, c) for a in (.5, -.5) for b in (.5, -.5) for c in (.5, -.5)]
for kx, ky in points:
    w = s_weight(kx, ky, EF, base)
    vec = np.linalg.eigh(hamiltonian(kx, ky, base))[1][:, -2]
    assert abs(abs(vec[1])**2 - w) < 1e-8
    low, high = bilayer(kx, ky, 0.01)
    assert np.isclose((high - low) / 2, 0.01 * w, rtol=1e-3, atol=1e-10)
    a = stack_band(kx, ky, pi, vertical, 1e-3)
    b = stack_band(kx, ky, 0, vertical, 1e-3)
    assert np.isclose((a - b) / 2, 2e-3 * w, rtol=1e-3, atol=1e-10)
    a = stack_band(kx, ky, 2 * pi, centred, 1e-3)
    b = stack_band(kx, ky, 0, centred, 1e-3)
    expected = 8e-3 * np.cos(kx / 2) * np.cos(ky / 2) * w
    assert np.isclose((a - b) / 2, expected, rtol=1e-3, atol=1e-10)
low, high = bilayer(node, node, tau)
assert abs(high - low) < 1e-10

# even and odd bilayer bands each obey the contour equation with their own r
kx, ky = points[2]
for E, sign in zip(bilayer(kx, ky, tau), (-1, 1)):
    Q = dict(base, es=base['es'] + sign * tau)
    assert abs(d_of(E, Q) - shape(kx, ky, axial(E, Q)[0])) < 1e-8

for name in base:
    if name != 'tpp':
        print(f"input {name} = {base[name]:.3f} eV")
print(f"input doping = {doping:.2f} holes per Cu")
print(f"input vertical s-s hopping tau = {tau:.2f} eV")
print(f"input lattice constant = {lattice_nm:.2f} nm")
print(f"Fermi energy = {EF:.4f} eV")
print(f"band energy at (pi,0) = {float(band(pi, 0, base)):.4f} eV")
print(f"d at Fermi energy = {dF:.4f}")
print(f"s at Fermi energy = {s:.4f}")
print(f"range parameter r = {r:.4f}")
print(f"slope dd/dE = {ddot:.4f} 1/eV")
print(f"slope ds/dE = {sdot:.4f} 1/eV")
t0, t1, t2 = fourier(shape(grid[:, None], grid[None, :], r))
print(f"linearised band t = {t0/ddot:.4f} eV")
print(f"linearised band t' = {t1/ddot:.4f} eV")
print(f"linearised band t'' = {t2/ddot:.4f} eV")
print(f"t'/t by Fourier transform = {t1/t0:.4f}")
print(f"t'/t by series = {r*(1-r**2/4-5*r**4/16):.4f}")
print(f"t''/t' = {t2/t1:.4f}")
print(f"nodal kx = ky = {node/pi:.4f} pi/a")
print(f"nodal velocity = {velocity:.3e} m/s")

print("contour: kx/pi, ky/pi, v^2, hopping in meV: exact, 1st order, v^2 law")
edge = points[-1]
scale = s_weight(*edge, EF, base) / uv(*edge)[1]**2
for kx, ky in points:
    low, high = bilayer(kx, ky, tau)
    v2 = uv(kx, ky)[1]**2
    first = tau * s_weight(kx, ky, EF, base)
    print(f"  {kx/pi:.3f} {ky/pi:.3f} {v2:.4f} {abs(high-low)*500:.2f} "
          f"{first*1000:.2f} {tau*scale*v2*1000:.2f}")
r_even = axial(EF, dict(base, es=base['es'] - tau))[0]
r_odd = axial(EF, dict(base, es=base['es'] + tau))[0]
print(f"r of even, odd bilayer band at Fermi energy = {r_even:.4f}, {r_odd:.4f}")

trend = []
for factor in (0.0, 0.7, 1.3):
    P = dict(base, tsc=factor * base['tsc'], tzc=factor * base['tzc'])
    trend.append(axial(fermi(P), P)[0])
    print(f"apical couplings times {factor:.1f}: r = {trend[-1]:.4f}")
assert trend[0] > trend[1] > trend[2]
r_no_z = axial(EF, dict(base, tzp=0.0, tzc=0.0))[0]
assert r_no_z > r
print(f"r without d(3z2-r2), same energy = {r_no_z:.4f}")

with_pp = dict(base, tpp=0.1)
print(f"with an assumed O-O hopping of {with_pp['tpp']:.1f} eV: contour r = "
      f"{contour_r(with_pp, fermi(with_pp)):.4f}")
print(f"r at Fermi energy -0.1, +0.1 eV = {axial(EF-0.1, base)[0]:.4f}, "
      f"{axial(EF+0.1, base)[0]:.4f}")
u, v = uv(*edge)
Q = 4 * r**2 * v**2 / (1 - 2 * r * u)**2
print(f"zone-edge velocity factor from ds/dE = {1/(1-Q*sdot/ddot):.4f}")
f0, f1, f2 = fourier(band(grid[:, None], grid[None, :], base))
print(f"full nonlinear band: t = {f0:.4f} eV, t'/t = {f1/f0:.4f}, "
      f"t''/t' = {f2/f1:.4f}")
print(f"thermal energy at 100 K = {boltzmann*100/charge*1000:.2f} meV")
n_spin = (1 - doping) / 2
gutzwiller = n_spin * doping / (n_spin * (1 - n_spin))
print(f"Gutzwiller hopping reduction, no double occupancy = {gutzwiller:.3f}")
print("tests ok")
```

It prints:

```
input ed = 0.000 eV
input ep = -1.000 eV
input es = 6.000 eV
input ez = -1.000 eV
input ec = -1.000 eV
input tpd = 1.500 eV
input tsp = 2.300 eV
input tzp = -0.866 eV
input tsc = 1.250 eV
input tzc = 0.700 eV
input doping = 0.16 holes per Cu
input vertical s-s hopping tau = 1.00 eV
input lattice constant = 0.38 nm
Fermi energy = 1.9179 eV
band energy at (pi,0) = 1.6818 eV
d at Fermi energy = 0.6218
s at Fermi energy = 0.9433
range parameter r = 0.2573
slope dd/dE = 0.5373 1/eV
slope ds/dE = -0.2184 1/eV
linearised band t = 0.4735 eV
linearised band t' = 0.1196 eV
linearised band t'' = 0.0599 eV
t'/t by Fourier transform = 0.2526
t'/t by series = 0.2527
t''/t' = 0.5005
nodal kx = ky = 0.3766 pi/a
nodal velocity = 7.033e+05 m/s
contour: kx/pi, ky/pi, v^2, hopping in meV: exact, 1st order, v^2 law
  0.377 0.377 0.0000 0.00 0.00 0.00
  0.501 0.281 0.1020 19.52 19.36 11.90
  0.626 0.223 0.3306 52.93 52.60 38.58
  0.813 0.174 0.7104 90.52 90.15 82.89
  1.000 0.159 0.8811 103.15 102.80 102.80
r of even, odd bilayer band at Fermi energy = 0.2962, 0.2232
apical couplings times 0.0: r = 0.2934
apical couplings times 0.7: r = 0.2762
apical couplings times 1.3: r = 0.2303
r without d(3z2-r2), same energy = 0.3055
with an assumed O-O hopping of 0.1 eV: contour r = 0.2660
r at Fermi energy -0.1, +0.1 eV = 0.2542, 0.2601
zone-edge velocity factor from ds/dE = 0.9182
full nonlinear band: t = 0.4212 eV, t'/t = 0.1005, t''/t' = 2.1257
thermal energy at 100 K = 8.62 meV
Gutzwiller hopping reduction, no double occupancy = 0.276
tests ok
```
